**Offset between Dudarev energies at different U**

The program examines the energy $(U/2)P$, where $P=\sum_\sigma{\rm Tr}[n_\sigma(1-n_\sigma)]$, $n_\sigma$ is the d occupation matrix for one spin and $U$ is the effective Hubbard parameter. It solves a TiN-like tight-binding model self-consistently in the rocksalt and zincblende structures. It asserts that the compact formula equals an explicit pair sum minus double counting, and that the free energy $A$ satisfies $dA/dU=P/2$, by finite difference for rocksalt and by integration for both phases. It also asserts that $P$ falls with $U$ and that frozen-occupation lines bound the self-consistent energy from above. Further assertions compare hopping elements with closed forms and the reduced wave-vector mesh with a full one. The output shows that rocksalt at 3 eV lies 0.903 eV above the same phase at 2 eV. The $U$-induced phase difference is 0.112 or 0.175 eV at a common $U$ of 2 or 3 eV, but $+1.015$ or $-0.727$ eV when the two values are mixed. An insulating variant shows no growth without p-d hopping and a rise of 0.442 eV with it.

## Program and output

```python
"""
Result under test: the Dudarev energy of a correlated site is (U/2) P, with
P = sum over spins of Tr[n(1-n)]. The self-consistent free energy A obeys
dA/dU = P/2 and is concave in U. Energies of two phases at different U thus
contain an offset, the integral of P/2 for one phase between the two U values.

U: effective Hubbard parameter (eV); n: d occupation matrix per spin.
Model: N p and Ti d orbitals in rocksalt and zincblende structures, with
rough TiN-like parameters. U-independent repulsion between ions is omitted.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import entr, expit

BROADENING = 0.10                 # eV
LEVEL_GAP = 3.0                   # d level minus p level, eV
BOND = {"rocksalt": 2.12, "zincblende": 1.98}       # angstrom
PD_SIGMA, PD_PI = -1.8, 0.8       # eV at 2.12 angstrom
DD_SIGMA, DD_PI = -0.6, 0.3       # eV at 3.00 angstrom; delta part is zero
PP_SIGMA, PP_PI = 0.6, -0.15      # eV at 3.00 angstrom
MULT = np.array([2.0, 3.0])       # number of e and t2 orbitals
U_LOW, U_HIGH = 2.0, 3.0          # eV

# Real d orbitals as normalized symmetric traceless tensors.
D_TENSORS = np.zeros((5, 3, 3))
D_TENSORS[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
D_TENSORS[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for index, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)], start=2):
    D_TENSORS[index, i, j] = D_TENSORS[index, j, i] = 1 / np.sqrt(2)


def wedge_mesh(size):
    """Symmetry-reduced cubic mesh in units of 2 pi / a, with weights."""
    points, weights = [], []
    for triple in itertools.combinations_with_replacement(range(size), 3):
        points.append([(x + 0.5) / size for x in triple])
        weights.append(len(set(itertools.permutations(triple))))
    return np.array(points), np.array(weights) / size**3


def hamiltonian(phase, kpoints, strain=0.0, hop_scale=1.0,
                level_gap=LEVEL_GAP, pd_scale=1.0):
    """Bloch Hamiltonian; basis is three p orbitals, then five d orbitals."""
    bond = BOND[phase] * (1 + strain)
    if phase == "rocksalt":
        lattice = 2 * bond
        near = np.vstack([np.eye(3), -np.eye(3)]) * bond
    else:
        lattice = 4 * bond / np.sqrt(3)
        near = np.array([[1, 1, 1], [1, -1, -1],
                         [-1, 1, -1], [-1, -1, 1]]) * lattice / 4
    far = np.array([v for v in itertools.product([-1, 0, 1], repeat=3)
                    if np.dot(v, v) == 2]) * lattice / 2
    wave = 2 * np.pi * np.asarray(kpoints) / lattice
    h = np.zeros((len(wave), 8, 8), complex)
    pd_factor = hop_scale * pd_scale * (bond / 2.12) ** -3.5
    for vector in near:
        unit = vector / np.linalg.norm(vector)
        q_unit = D_TENSORS @ unit
        sigma = np.sqrt(1.5) * q_unit @ unit
        pi_part = np.sqrt(2) * (q_unit - np.outer(q_unit @ unit, unit))
        hop = PD_SIGMA * np.outer(unit, sigma) + PD_PI * pi_part.T
        phase_factor = np.exp(1j * wave @ vector)[:, None, None]
        h[:, :3, 3:] += pd_factor * phase_factor * hop
    h[:, 3:, :3] = np.conj(np.swapaxes(h[:, :3, 3:], 1, 2))
    distance = lattice / np.sqrt(2)
    for vector in far:
        unit = vector / np.linalg.norm(vector)
        q_unit = D_TENSORS @ unit
        sigma = np.sqrt(1.5) * q_unit @ unit
        pi_part = np.sqrt(2) * (q_unit - np.outer(q_unit @ unit, unit))
        dd = DD_SIGMA * np.outer(sigma, sigma) + DD_PI * pi_part @ pi_part.T
        pp = (PP_SIGMA - PP_PI) * np.outer(unit, unit) + PP_PI * np.eye(3)
        phase_factor = np.exp(1j * wave @ vector)[:, None, None]
        h[:, 3:, 3:] += hop_scale * (distance / 3) ** -5 * phase_factor * dd
        h[:, :3, :3] += hop_scale * (distance / 3) ** -2 * phase_factor * pp
    h[:, 3:, 3:] += level_gap * np.eye(5)
    return h


def solve(h0, weights, u_eff, broadening=BROADENING, electrons=7, start=None,
          stiffness=0.0, d_reference=0.0, mix=1.0, tol=1e-6,
          max_steps=600, strict=True):
    """Self-consistent minimum of band, entropy, Hubbard and charge terms."""
    occ = np.full((1, 2), 0.25) if start is None else np.array(start, float)
    spin_factor = 2 / len(occ)
    w = weights[:, None]
    for _ in range(max_steps):
        charge = spin_factor * np.sum(occ * MULT)
        shift = u_eff * (0.5 - occ) + stiffness * (charge - d_reference)
        potential = np.hstack([np.zeros((len(occ), 3)),
                               np.repeat(shift, [2, 3], axis=1)])
        h = h0[None] + potential[:, None, :, None] * np.eye(8)
        levels, vectors = np.linalg.eigh(h)

        def excess(mu):
            filled = w * expit((mu - levels) / broadening)
            return spin_factor * np.sum(filled) - electrons

        mu = brentq(excess, levels.min() - 5, levels.max() + 5, xtol=1e-12)
        fermi = expit((mu - levels) / broadening)
        orbital = np.einsum("skb,skob->so", w * fermi, np.abs(vectors) ** 2)
        new = np.stack([orbital[:, 3:5].mean(axis=1),
                        orbital[:, 5:].mean(axis=1)], axis=1)
        error = np.max(np.abs(new - occ))
        if error < tol:
            break
        occ = occ + mix * (new - occ)
    if strict:
        assert error < tol, "self-consistency not reached"
    d_charge = spin_factor * np.sum(new * MULT)
    spread = spin_factor * np.sum(MULT * new * (1 - new))
    bare = spin_factor * (np.sum(w * fermi * levels)
                          - np.sum(shift * new * MULT))
    entropy = spin_factor * np.sum(w * (entr(fermi) + entr(1 - fermi)))
    free = (bare - broadening * entropy + 0.5 * u_eff * spread
            + 0.5 * stiffness * (d_charge - d_reference) ** 2)
    return {"A": free, "P": spread, "occ": new, "Nd": d_charge, "mu": mu,
            "partial": np.max(fermi * (1 - fermi))}


def pair_energy(occupations, u, j):
    """Explicit Hubbard pair sum minus fully localized double counting."""
    total = 0.0
    for s, t in itertools.product(range(2), repeat=2):
        for m, k in itertools.product(range(5), repeat=2):
            if s != t:
                total += 0.5 * u * occupations[s][m] * occupations[t][k]
            elif m != k:
                total += 0.5 * (u - j) * occupations[s][m] * occupations[s][k]
    spin_charge = np.sum(occupations, axis=1)
    charge = spin_charge.sum()
    counted = (0.5 * u * charge * (charge - 1)
               - 0.5 * j * np.sum(spin_charge * (spin_charge - 1)))
    return total - counted


# Hubbard formula for rotated, non-diagonal occupation matrices.
rng = np.random.default_rng(4)
matrices = []
for _ in range(2):
    raw = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
    rotation = np.linalg.qr(raw)[0]
    matrices.append(rotation @ np.diag(rng.random(5)) @ rotation.conj().T)
explicit = pair_energy([np.linalg.eigvalsh(n) for n in matrices], 4.0, 0.7)
compact = 0.5 * 3.3 * sum(np.trace(n - n @ n).real for n in matrices)
assert abs(explicit - compact) < 1e-10

# Hopping matrix elements against closed forms for rocksalt.
kx = 0.3
h_line = hamiltonian("rocksalt", [[0, 0, 0], [kx, 0, 0]])
dd_factor = (BOND["rocksalt"] * np.sqrt(2) / 3) ** -5
gamma_t2 = LEVEL_GAP + dd_factor * (3 * DD_SIGMA + 4 * DD_PI)
gamma_e = LEVEL_GAP + dd_factor * (1.5 * DD_SIGMA + 6 * DD_PI)
assert abs(h_line[0, 5, 5] - gamma_t2) < 1e-10
assert abs(h_line[0, 3, 3] - gamma_e) < 1e-10
sine = 2j * np.sin(np.pi * kx)
assert abs(h_line[1, 0, 4] - sine * np.sqrt(3) / 2 * PD_SIGMA) < 1e-10
assert abs(h_line[1, 1, 5] - sine * PD_PI) < 1e-10

# Reduced mesh against the full mesh and full d occupation matrix.
axis = (np.arange(-4, 4) + 0.5) / 4
full_points = np.array(list(itertools.product(axis, repeat=3)))
small_points, small_weights = wedge_mesh(4)
for phase in BOND:
    reduced = solve(hamiltonian(phase, small_points), small_weights, 0.0)
    levels, vectors = np.linalg.eigh(hamiltonian(phase, full_points))
    fermi = expit((reduced["mu"] - levels) / BROADENING)
    density = np.einsum("kib,kb,kjb->ij", vectors, fermi,
                        vectors.conj()) / len(full_points)
    expected = np.diag(np.repeat(reduced["occ"][0], [2, 3]))
    assert np.max(np.abs(density[3:, 3:] - expected)) < 1e-8

# Self-consistent solutions of both phases.
points, weights = wedge_mesh(10)
u_values = [0.0, 1.0, 2.0, 2.5, 3.0]
bands = {phase: hamiltonian(phase, points) for phase in BOND}
results = {}
for phase in BOND:
    previous = None
    for u in u_values:
        results[phase, u] = solve(bands[phase], weights, u, start=previous)
        previous = results[phase, u]["occ"]

offsets = {}
integrals = {}
for phase in BOND:
    low, middle, high = [results[phase, u] for u in (2.0, 2.5, 3.0)]
    offsets[phase] = high["A"] - low["A"]
    integrals[phase] = (low["P"] + 4 * middle["P"] + high["P"]) / 12
    assert abs(offsets[phase] - integrals[phase]) < 1e-3
    spreads = [results[phase, u]["P"] for u in u_values]
    assert np.all(np.diff(spreads) < 0)
    for u0, u1 in itertools.permutations(u_values, 2):
        line = results[phase, u0]["A"] + 0.5 * (u1 - u0) * results[phase, u0]["P"]
        assert results[phase, u1]["A"] <= line + 1e-8

step = 0.05
middle = results["rocksalt", 2.5]
plus = solve(bands["rocksalt"], weights, 2.5 + step, start=middle["occ"])
minus = solve(bands["rocksalt"], weights, 2.5 - step, start=middle["occ"])
numeric_slope = (plus["A"] - minus["A"]) / (2 * step)
assert abs(numeric_slope - middle["P"] / 2) < 1e-4

# Linear growth at frozen rocksalt occupations from the explicit pair sum.
frozen = np.tile(np.repeat(results["rocksalt", 2.0]["occ"][0], [2, 3]), (2, 1))
frozen_offset = pair_energy(frozen, U_HIGH, 0) - pair_energy(frozen, U_LOW, 0)
assert abs(frozen_offset - results["rocksalt", 2.0]["P"] / 2) < 1e-8


def phase_difference(u_rocksalt, u_zincblende):
    """U-induced energy of rocksalt minus zincblende, relative to U = 0."""
    return (results["rocksalt", u_rocksalt]["A"] - results["rocksalt", 0.0]["A"]
            - results["zincblende", u_zincblende]["A"]
            + results["zincblende", 0.0]["A"])


common_change = phase_difference(3.0, 3.0) - phase_difference(2.0, 2.0)
assert abs(common_change) < offsets["rocksalt"]

# Integer band filling does not ensure integer local occupations.
insulator_growth = {}
for hybrid in (0.0, 1.0):
    h = hamiltonian("rocksalt", points, level_gap=12.0, pd_scale=hybrid)
    pair = [solve(h, weights, u, electrons=6) for u in (0.0, U_HIGH)]
    assert max(item["partial"] for item in pair) < 1e-6
    insulator_growth[hybrid] = pair[1]["A"] - pair[0]["A"]
assert abs(insulator_growth[0.0]) < 1e-7
assert insulator_growth[1.0] > 1e-3


def rocksalt_offset(grid=10, broadening=BROADENING, **model):
    """Energy of rocksalt at the high U minus that at the low U."""
    k, w = wedge_mesh(grid)
    h = hamiltonian("rocksalt", k, **model)
    low = solve(h, w, U_LOW, broadening=broadening)
    high = solve(h, w, U_HIGH, broadening=broadening, start=low["occ"])
    return high["A"] - low["A"]


base = offsets["rocksalt"]
mesh_change = rocksalt_offset(grid=14) - base
assert abs(mesh_change) < 0.01
broadening_change = rocksalt_offset(grid=14, broadening=0.05) - base - mesh_change
hopping_change = rocksalt_offset(hop_scale=1.1) - base
level_change = rocksalt_offset(level_gap=4.0) - base

charge_stiffness = 5.0            # eV, rough
reference_charge = results["rocksalt", 0.0]["Nd"]
stiff = [solve(bands["rocksalt"], weights, u, stiffness=charge_stiffness,
               d_reference=reference_charge, mix=0.25,
               start=results["rocksalt", 0.0]["occ"])
         for u in (U_LOW, U_HIGH)]
stiff_offset = stiff[1]["A"] - stiff[0]["A"]

bulk_modulus = 300.0              # GPa, rough
volume = 2 * BOND["rocksalt"] ** 3
stretch = 0.01
strain_slope = (rocksalt_offset(strain=stretch)
                - rocksalt_offset(strain=-stretch)) / (2 * stretch)
elastic = 9 * bulk_modulus * 1e9 * volume * 1e-30 / constants.e
relaxation = strain_slope**2 / (2 * elastic)

spin_results = {}
for phase, u in (("rocksalt", 3.0), ("zincblende", 2.0), ("zincblende", 3.0)):
    mean = results[phase, u]["occ"][0]
    start = np.clip([mean + 0.15, mean - 0.15], 0.01, 0.99)
    state = solve(bands[phase], weights, u, start=start, tol=1e-5,
                  max_steps=200, strict=False)
    moment = np.sum((state["occ"][0] - state["occ"][1]) * MULT)
    spin_results[phase, u] = (moment, state["A"] - results[phase, u]["A"])

print("Energies are per formula unit")
print(f"Level gap d-p: {LEVEL_GAP:.1f} eV; broadening: {BROADENING:.2f} eV")
print(f"Bonds: rocksalt {BOND['rocksalt']:.2f}, "
      f"zincblende {BOND['zincblende']:.2f} angstrom")
print(f"pd sigma, pi at 2.12 angstrom: {PD_SIGMA:.2f}, {PD_PI:.2f} eV")
print(f"dd sigma, pi at 3.00 angstrom: {DD_SIGMA:.2f}, {DD_PI:.2f} eV")
print(f"pp sigma, pi at 3.00 angstrom: {PP_SIGMA:.2f}, {PP_PI:.2f} eV")
for phase in BOND:
    print(f"{phase}: U (eV), n_e, n_t2, N_d, P, A(U)-A(0) (eV)")
    for u in u_values:
        r = results[phase, u]
        rise = r["A"] - results[phase, 0.0]["A"]
        print(f"  {u:.1f}  {r['occ'][0, 0]:.4f}  {r['occ'][0, 1]:.4f}  "
              f"{r['Nd']:.4f}  {r['P']:.4f}  {rise:.4f}")
print(f"Rocksalt slope at U=2.5, finite difference: {numeric_slope:.5f}")
print(f"Rocksalt slope at U=2.5, P/2: {middle['P'] / 2:.5f}")
print(f"Rocksalt offset U=2 to 3, frozen: {frozen_offset:.4f} eV")
for phase in BOND:
    print(f"{phase} offset U=2 to 3, self-consistent: {offsets[phase]:.4f} eV")
    print(f"{phase} offset from integral of P/2: {integrals[phase]:.4f} eV")
print("U-induced part of rocksalt minus zincblende:")
for u_rs, u_zb in ((2.0, 2.0), (3.0, 3.0), (3.0, 2.0), (2.0, 3.0)):
    print(f"  U_rs={u_rs:.0f}, U_zb={u_zb:.0f} eV: "
          f"{phase_difference(u_rs, u_zb):+.4f} eV")
print(f"Change of common-U difference, 2 to 3: {common_change:+.4f} eV")
print(f"Insulator rise U=0 to 3, no pd hopping: {abs(insulator_growth[0.0]):.4f} eV")
print(f"Insulator rise U=0 to 3, pd hopping: {insulator_growth[1.0]:.4f} eV")
print("Neglected effects on the rocksalt offset:")
print(f"  with charge stiffness {charge_stiffness:.1f} eV: {stiff_offset:.4f} eV")
print(f"  hoppings +10%: change {hopping_change:+.4f} eV")
print(f"  level gap +1 eV: change {level_change:+.4f} eV")
print(f"  broadening 0.10 to 0.05 eV: change {broadening_change:+.5f} eV")
print(f"  finer k mesh: change {mesh_change:+.5f} eV")
print(f"  relaxation from equilibrium at the lower U, bulk modulus {bulk_modulus:.0f} GPa: {-relaxation:.5f} eV")
print(f"k_B T at 300 K: {constants.k * 300 / constants.e:.4f} eV")
for (phase, u), (moment, gain) in spin_results.items():
    print(f"Spin test {phase}, U={u:.0f} eV: moment {abs(moment):.3f} mu_B, "
          f"energy {gain:+.4f} eV")
print("success")
```

It prints:

```
Energies are per formula unit
Level gap d-p: 3.0 eV; broadening: 0.10 eV
Bonds: rocksalt 2.12, zincblende 1.98 angstrom
pd sigma, pi at 2.12 angstrom: -1.80, 0.80 eV
dd sigma, pi at 3.00 angstrom: -0.60, 0.30 eV
pp sigma, pi at 3.00 angstrom: 0.60, -0.15 eV
rocksalt: U (eV), n_e, n_t2, N_d, P, A(U)-A(0) (eV)
  0.0  0.3197  0.2248  2.6277  1.9156  0.0000
  1.0  0.3161  0.2136  2.5464  1.8728  0.9472
  2.0  0.3135  0.2020  2.4662  1.8282  1.8725
  2.5  0.3126  0.1961  2.4269  1.8053  2.3267
  3.0  0.3118  0.1901  2.3882  1.7823  2.7751
zincblende: U (eV), n_e, n_t2, N_d, P, A(U)-A(0) (eV)
  0.0  0.1335  0.3457  2.6082  1.8198  0.0000
  1.0  0.1114  0.3492  2.5411  1.7597  0.8948
  2.0  0.0930  0.3507  2.4764  1.7037  1.7604
  2.5  0.0853  0.3506  2.4450  1.6782  2.1831
  3.0  0.0784  0.3501  2.4142  1.6543  2.5996
Rocksalt slope at U=2.5, finite difference: 0.90267
Rocksalt slope at U=2.5, P/2: 0.90267
Rocksalt offset U=2 to 3, frozen: 0.9141 eV
rocksalt offset U=2 to 3, self-consistent: 0.9027 eV
rocksalt offset from integral of P/2: 0.9027 eV
zincblende offset U=2 to 3, self-consistent: 0.8392 eV
zincblende offset from integral of P/2: 0.8392 eV
U-induced part of rocksalt minus zincblende:
  U_rs=2, U_zb=2 eV: +0.1120 eV
  U_rs=3, U_zb=3 eV: +0.1755 eV
  U_rs=3, U_zb=2 eV: +1.0147 eV
  U_rs=2, U_zb=3 eV: -0.7272 eV
Change of common-U difference, 2 to 3: +0.0634 eV
Insulator rise U=0 to 3, no pd hopping: 0.0000 eV
Insulator rise U=0 to 3, pd hopping: 0.4418 eV
Neglected effects on the rocksalt offset:
  with charge stiffness 5.0 eV: 0.9318 eV
  hoppings +10%: change +0.0269 eV
  level gap +1 eV: change -0.0721 eV
  broadening 0.10 to 0.05 eV: change -0.00022 eV
  finer k mesh: change +0.00042 eV
  relaxation from equilibrium at the lower U, bulk modulus 300 GPa: -0.00171 eV
k_B T at 300 K: 0.0259 eV
Spin test rocksalt, U=3 eV: moment 0.000 mu_B, energy +0.0000 eV
Spin test zincblende, U=2 eV: moment 0.000 mu_B, energy +0.0000 eV
Spin test zincblende, U=3 eV: moment 0.000 mu_B, energy +0.0000 eV
success
```
